# Why the C/Si ratio moves nitrogen and aluminium oppositely in SiC: test program

```python
# Site competition in SiC growth.
# Result under test: with a = surface carbon activity, neutral dilute dopants
# at fixed dopant pressures at the surface follow [N] ~ 1/a and [Al] ~ a, so
# their logarithmic slopes against the feed ratio R = C/Si are then -D and +D.
# At fixed dopant feed, depletion changes these slopes and can make Al fall.
# N replaces C; Al replaces Si; SiC equilibrium fixes a * a_Si = K.
# eta = carbon/silicon transport ratio, rho = dopant/silicon transport ratio,
# kappa = Al exchange constant relative to Si, q = N exchange constant (1/Torr).
# All pressures are in Torr; carbon pressures count carbon atoms.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# Rough typical parameters for hot-wall CVD of 4H-SiC
TEMPERATURE = 1870.0
FORMATION_EV = -0.55
SI_FEED = 0.020
SI_SAT = 0.005
CH4_SAT = 0.008
C2H2_SAT = 0.080
KT = const.k * TEMPERATURE / const.e
K_SIC = np.exp(FORMATION_EV / KT)


def carbon_pressure(a):
    return CH4_SAT * a + C2H2_SAT * a**2


def surface(ratio, eta=1.0, K=K_SIC, sigma=0.0):
    """Return carbon activity and Si pressure; sigma is the
    surface supersaturation at complete silicon capture."""
    def silicon(a):
        c = SI_SAT * K / a
        return c * (1 + sigma) / (1 + c * sigma / SI_FEED)

    def balance(u):
        a = np.exp(u)
        return (eta * carbon_pressure(a) - silicon(a)
                - SI_FEED * (eta * ratio - 1))
    a = np.exp(brentq(balance, -15, 5, xtol=1e-14))
    return a, silicon(a)


def slope_D(ratio, eta=1.0):
    a, p_si = surface(ratio, eta)
    weighted_carbon = CH4_SAT * a + 2 * C2H2_SAT * a**2
    return eta * ratio * SI_FEED / (eta * weighted_carbon + p_si)


# Test 1: minimise the free energy of a closed gas-crystal box.
# Energies are in kT; the impurity X may occupy either sublattice.
X_TOTAL = 1e-4
BOX_LOG_K = np.log(0.01)


def box_amounts(y, carbon_total):
    m, x_c, x_si = y
    gas = np.array([1 - m + x_si, carbon_total - m + x_c,
                    X_TOTAL - x_c - x_si])
    crystal = np.array([m - x_c, x_c, m - x_si, x_si])
    return gas, crystal


def box_energy(y, carbon_total, e_c, e_si):
    gas, crystal = box_amounts(y, carbon_total)
    return (np.sum(gas * (np.log(gas) - 1)) + y[0] * BOX_LOG_K
            + y[1] * e_c + y[2] * e_si
            + np.sum(crystal * np.log(crystal / y[0])))


def box_gradient(y, *args):
    grad = np.empty(3)
    for j in range(3):
        z = y.astype(complex)
        z[j] += 1e-30j
        grad[j] = box_energy(z, *args).imag / 1e-30
    return grad


def minimise_box(carbon_total, e_c, e_si):
    args = (carbon_total, e_c, e_si)
    y = np.array([0.5, X_TOTAL / 4, X_TOTAL / 4])
    for _ in range(300):
        hessian = np.empty((3, 3))
        for j in range(3):
            d = np.zeros(3)
            d[j] = 1e-4 * y[j]
            hessian[:, j] = (box_gradient(y + d, *args)
                             - box_gradient(y - d, *args)) / (2 * d[j])
        step = -np.linalg.solve(hessian, box_gradient(y, *args))
        if np.max(np.abs(step / y)) < 1e-8:
            break
        energy, t = box_energy(y, *args), 1.0
        while t > 1e-12:
            trial = y + t * step
            amounts = np.concatenate(box_amounts(trial, carbon_total))
            if (np.all(trial > 0) and np.all(amounts > 0)
                    and box_energy(trial, *args) <= energy + 1e-13):
                break
            t /= 2
        assert t > 1e-12
        y = trial
    else:
        raise AssertionError("free-energy minimisation did not converge")
    return y, box_amounts(y, carbon_total)[0]


site_results = []
for name, e_c, e_si in [("C-site impurity", 0.0, 5.0),
                        ("Si-site impurity", 5.0, 0.0),
                        ("mixed-site impurity", 0.0, 0.7)]:
    y, gas = minimise_box(1.0, e_c, e_si)
    # Dilute-limit relation: corrections are of order the doping fraction.
    assert abs(gas[0] * gas[1] / np.exp(BOX_LOG_K) - 1) < 1e-3
    site_difference = (y[2] - y[1]) / (y[1] + y[2])
    points = []
    for carbon_total in (0.995, 1.005):
        z, g = minimise_box(carbon_total, e_c, e_si)
        points.append((np.log(g[1]), np.log((z[1] + z[2]) / z[0] / g[2])))
    measured = (points[1][1] - points[0][1]) / (points[1][0] - points[0][0])
    assert abs(measured - site_difference) < 2e-3
    site_results.append((name, measured, site_difference))
assert site_results[0][1] < 0 < site_results[1][1]


# Test 2: integrate surface reactions and dopant exchange to steady state.
def reactor(ratio, eta, rho, kappa, q):
    growth_rate, exchange_rate, layer = 2e3, 1e7, 0.02

    def rates(_, y):
        p_si, p_c, p_al, x_al, p_n, x_n = y
        a = (-CH4_SAT + np.sqrt(CH4_SAT**2 + 4 * C2H2_SAT * p_c)
             ) / (2 * C2H2_SAT)
        growth = growth_rate * (a * p_si / (SI_SAT * K_SIC) - 1)
        ex_al = exchange_rate * (kappa * p_al - p_si * x_al)
        ex_n = exchange_rate * (q * p_n - a * x_n)
        return [SI_FEED - p_si - growth,
                eta * (ratio * SI_FEED - p_c) - growth,
                rho * (1 - p_al) - ex_al, (ex_al - growth * x_al) / layer,
                rho * (1 - p_n) - ex_n, (ex_n - growth * x_n) / layer]
    # Dopants are linear tracers, normalised to a feed pressure of one Torr.
    sol = solve_ivp(rates, (0, 200), [0.001, 0.001, 0, 0, 0, 0],
                    method="Radau", rtol=1e-8, atol=1e-12)
    assert sol.success
    return sol.y[:, -1]


eta_test, rho_test = 0.9, 0.8
reactor_changes = []
max_reactor_error = 0.0
for kappa, q in [(1e-3, 0.01), (3.0, 5.0)]:
    found = []
    for ratio in (0.9, 1.5):
        y = reactor(ratio, eta_test, rho_test, kappa, q)
        a, p_si = surface(ratio, eta_test)
        x_al = rho_test * kappa / (kappa * SI_FEED + (rho_test - kappa) * p_si)
        x_n = q / (a + q * (SI_FEED - p_si) / rho_test)
        errors = [abs(y[0] / p_si - 1), abs(y[3] / x_al - 1),
                  abs(y[5] / x_n - 1)]
        max_reactor_error = max(max_reactor_error, *errors)
        found.append((y[3], y[5]))
    reactor_changes.append((kappa, found[1][0] / found[0][0],
                            found[1][1] / found[0][1]))
# The rate model has finite reaction speeds, hence a small true difference.
assert max_reactor_error < 5e-4
assert reactor_changes[0][1] > 1 > reactor_changes[1][1]
assert all(row[2] < 1 for row in reactor_changes)

# Test 3: differentiate the numerically solved surface balance.
for eta in (0.9, 1.0):
    for ratio in (0.9, 1.0, 1.5, 2.0):
        h = 1e-4
        hi, lo = surface(ratio * np.exp(h), eta), surface(ratio * np.exp(-h), eta)
        d_n = -np.log(hi[0] / lo[0]) / (2 * h)
        d_al = -np.log(hi[1] / lo[1]) / (2 * h)
        assert abs(d_n / -slope_D(ratio, eta) - 1) < 1e-5
        assert abs(d_al / slope_D(ratio, eta) - 1) < 1e-5

# Phase window: liquid Si below it, graphite above it.
ratio_min = 1 + (carbon_pressure(K_SIC) - SI_SAT) / SI_FEED
ratio_max = 1 + (carbon_pressure(1.0) - SI_SAT * K_SIC) / SI_FEED
assert abs(surface(ratio_min)[1] / SI_SAT - 1) < 1e-8
assert abs(surface(ratio_max)[0] - 1) < 1e-8

# Dopant charge at growth temperature, with rough band parameters.
GAP_EV, M_E, VALLEYS, M_H = 2.7, 0.39, 3, 1.0


def band_density(mass):
    return 2e-6 * (2 * np.pi * mass * const.m_e * const.k * TEMPERATURE
                   / const.h**2) ** 1.5


n_i = np.sqrt(VALLEYS * band_density(M_E) * band_density(M_H)
              ) * np.exp(-GAP_EV / (2 * KT))


def carriers(doping):
    return brentq(lambda n: n - n_i**2 / n - doping,
                  n_i * 0.5, doping + 2 * n_i, xtol=1.0)


def charged_doping(drive):
    """Solve doping * carriers / n_i = drive."""
    return np.exp(brentq(lambda u: u + np.log(carriers(np.exp(u)) / n_i)
                         - np.log(drive), np.log(1e12), np.log(1e21),
                         xtol=1e-12))


def charge_slope(doping):
    return 1 / (1 + doping / np.sqrt(doping**2 + 4 * n_i**2))


for doping in (5e15, 1e17, 1e18):
    drive = doping * carriers(doping) / n_i
    numerical = np.log(charged_doping(drive * np.exp(1e-3))
                       / charged_doping(drive * np.exp(-1e-3))) / 2e-3
    assert abs(numerical - charge_slope(doping)) < 1e-5

# Worked example and neglected effects
DOPING_REF = 5e15
LOW, HIGH = 0.8, 2.0
KAPPA_AL = 1e-3
N2_FEED = 1e-3
FULL_GROWTH = 5.0
SIGMA = 0.2
site_density = 3.21 / 40.10 * const.N_A
a_ref, si_ref = surface(1.0)
a_low, si_low = surface(LOW)
a_high, si_high = surface(HIGH)
span = a_high / a_low
assert ratio_min < LOW and HIGH < ratio_max and span < 1 / K_SIC

drive_ref = DOPING_REF * carriers(DOPING_REF) / n_i
n_charge = (charged_doping(drive_ref * a_ref / a_low)
            / charged_doping(drive_ref * a_ref / a_high))
al_charge = (charged_doping(drive_ref * a_high / a_ref)
             / charged_doping(drive_ref * a_low / a_ref))


def al_denominator(p_si):
    return KAPPA_AL * SI_FEED + (1 - KAPPA_AL) * p_si


al_depleted = al_denominator(si_low) / al_denominator(si_high)
al_feed = DOPING_REF / site_density * al_denominator(si_ref) / KAPPA_AL
captured = KAPPA_AL * (SI_FEED - si_high) / al_denominator(si_high)
n_captured = (DOPING_REF * a_ref / a_low / site_density
              * (SI_FEED - si_low) / (2 * N2_FEED))
s_low, s_high = surface(LOW, sigma=SIGMA), surface(HIGH, sigma=SIGMA)
n_sigma, al_sigma = s_high[0] / s_low[0], s_low[1] / s_high[1]
energy_spans = []
for energy in (-0.50, -0.60):
    k_other = np.exp(energy / KT)
    energy_spans.append((energy, surface(HIGH, K=k_other)[0]
                         / surface(LOW, K=k_other)[0]))
assert min(n_charge, al_charge, al_depleted, n_sigma, al_sigma) > 1

print("Site test: slope against ln(a); site-fraction difference")
for name, measured, difference in site_results:
    print(f"  {name}: {measured:.4f}; {difference:.4f}")
print(f"Rate test: eta={eta_test}, rho={rho_test}, R 0.9 to 1.5")
for kappa, al_change, n_change in reactor_changes:
    print(f"  kappa={kappa:g}: Al x {al_change:.4f}, N x {n_change:.4f}")
print(f"  largest relative difference: {max_reactor_error:.1e}")
print(f"Temperature: {TEMPERATURE:.0f} K; kT: {KT:.4f} eV")
print(f"SiC formation free energy: {FORMATION_EV:.2f} eV")
print(f"K: {K_SIC:.5f}; maximum span 1/K: {1/K_SIC:.2f}")
print(f"Si feed: {1e3*SI_FEED:.1f} mTorr; Si saturation: {1e3*SI_SAT:.1f} mTorr")
print(f"CH4 saturation: {1e3*CH4_SAT:.1f} mTorr C atoms")
print(f"C2H2 saturation: {1e3*C2H2_SAT:.1f} mTorr C atoms")
print(f"Phase window in R: {ratio_min:.3f} to {ratio_max:.3f}")
print("R; a; P_Si mTorr; P_C mTorr; growth um/h; D")
for ratio in (0.8, 0.9, 1.0, 1.2, 1.5, 2.0):
    a, p_si = surface(ratio)
    growth = FULL_GROWTH * (1 - p_si / SI_FEED)
    print(f"  {ratio:.1f}; {a:.4f}; {1e3*p_si:.3f}; "
          f"{1e3*carbon_pressure(a):.3f}; {growth:.2f}; {slope_D(ratio):.3f}")
print("R; [N] cm^-3; [Al] cm^-3 (separate runs)")
for ratio in (0.8, 0.9, 1.0, 1.2, 1.5, 2.0):
    a = surface(ratio)[0]
    print(f"  {ratio:.1f}; {DOPING_REF*a_ref/a:.3e}; {DOPING_REF*a/a_ref:.3e}")
print(f"R {LOW} to {HIGH}: N falls and Al rises by factor {span:.2f}")
print(f"Mean slope magnitude: {np.log(span)/np.log(HIGH/LOW):.3f}")
print(f"Rough gap: {GAP_EV} eV; masses: {M_E} ({VALLEYS} valleys), {M_H} m_e")
print(f"Intrinsic density at growth: {n_i:.2e} cm^-3")
print(f"With charge: N factor {n_charge:.2f}, Al factor {al_charge:.2f}")
print(f"Charge slope at 5e15 cm^-3: {charge_slope(5e15):.3f}")
print(f"Charge slope at 1e18 cm^-3: {charge_slope(1e18):.3f}")
print(f"Al exchange constant kappa: {KAPPA_AL:g}; rho: 1")
print(f"Al feed: {1e6*al_feed:.2f} uTorr; captured at R=2: {100*captured:.2f} %")
print(f"With Al depletion: Al factor {al_depleted:.2f}")
print(f"N2 feed: {1e3*N2_FEED:.1f} mTorr; N captured at R=0.8: {n_captured:.1e}")
print(f"Supersaturation at full capture: {SIGMA:.2f}")
print(f"With supersaturation: N factor {n_sigma:.2f}, Al factor {al_sigma:.2f}")
for energy, value in energy_spans:
    print(f"With formation energy {energy:.2f} eV: factor {value:.2f}")
print("checks complete")
```

Printed output:

```
Site test: slope against ln(a); site-fraction difference
  C-site impurity: -0.9866; -0.9866
  Si-site impurity: 0.9866; 0.9866
  mixed-site impurity: -0.3361; -0.3362
Rate test: eta=0.9, rho=0.8, R 0.9 to 1.5
  kappa=0.001: Al x 6.8450, N x 0.1416
  kappa=3: Al x 0.8650, N x 0.3453
  largest relative difference: 1.2e-05
Temperature: 1870 K; kT: 0.1611 eV
SiC formation free energy: -0.55 eV
K: 0.03294; maximum span 1/K: 30.36
Si feed: 20.0 mTorr; Si saturation: 5.0 mTorr
CH4 saturation: 8.0 mTorr C atoms
C2H2 saturation: 80.0 mTorr C atoms
Phase window in R: 0.768 to 5.392
R; a; P_Si mTorr; P_C mTorr; growth um/h; D
  0.8; 0.0373; 4.410; 0.410; 3.90; 3.244
  0.9; 0.0596; 2.762; 0.762; 4.31; 4.727
  1.0; 0.1012; 1.628; 1.628; 4.59; 4.908
  1.2; 0.2005; 0.821; 4.821; 4.79; 2.709
  1.5; 0.3161; 0.521; 10.521; 4.87; 1.576
  2.0; 0.4570; 0.360; 20.360; 4.91; 1.069
R; [N] cm^-3; [Al] cm^-3 (separate runs)
  0.8; 1.354e+16; 1.846e+15
  0.9; 8.482e+15; 2.948e+15
  1.0; 5.000e+15; 5.000e+15
  1.2; 2.522e+15; 9.911e+15
  1.5; 1.600e+15; 1.562e+16
  2.0; 1.107e+15; 2.259e+16
R 0.8 to 2.0: N falls and Al rises by factor 12.24
Mean slope magnitude: 2.733
Rough gap: 2.7 eV; masses: 0.39 (3 valleys), 1.0 m_e
Intrinsic density at growth: 7.68e+16 cm^-3
With charge: N factor 11.34, Al factor 10.85
Charge slope at 5e15 cm^-3: 0.968
Charge slope at 1e18 cm^-3: 0.503
Al exchange constant kappa: 0.001; rho: 1
Al feed: 0.17 uTorr; captured at R=2: 5.17 %
With Al depletion: Al factor 11.65
N2 feed: 1.0 mTorr; N captured at R=0.8: 2.2e-06
Supersaturation at full capture: 0.20
With supersaturation: N factor 10.79, Al factor 10.42
With formation energy -0.50 eV: factor 9.36
With formation energy -0.60 eV: factor 16.19
checks complete
```
